# The hyperfine splitting of the hydrogen ground state, part 2

The problem is the splitting of the hydrogen 1s level by the magnetic interaction of the electron and proton spins, $\mathbf S$ and $\mathbf I$ (in units of $\hbar$). The atom is at rest with no external field, and units are SI. The electron has charge $-e$, mass $m$ and g factor $g_e$; the proton has mass $M$ and measured moment $\mu_p$. With $\mu_B=e\hbar/2m$, the moments are

$$
\boldsymbol\mu_e = - g_e \mu_B \mathbf S , \qquad
\boldsymbol\mu = 2 \mu_p \mathbf I .
$$

To avoid the singularity of a point dipole, the proton's moment was spread over a small sphere with density $\rho(r)$, which integrates to one. The field outside the magnetization averages to zero over directions, so for the 1s wave function $\psi$ only the region inside contributes. Shrinking the sphere gives the contact field

$$
\mathbf B_{\rm eff} = \int |\psi|^2\, \mathbf B\, d^3r
= \frac23\, \mu_0\, \boldsymbol\mu \int |\psi|^2 \rho\, d^3r
\;\longrightarrow\; \frac23\, \mu_0\, \boldsymbol\mu\, |\psi(0)|^2 .
$$

A numerical check at finite radius used $\rho = e^{-r/b}/(8\pi b^3)$, whose mean radius is $3b$.

The interaction is $\mathcal A\,\mathbf I\cdot\mathbf S$, where

$$
\mathbf I\cdot\mathbf S = I_z S_z + \tfrac12\, ( I_+ S_- + I_- S_+ ) .
$$

The second part exchanges the spins. With total spin $\mathbf F=\mathbf I+\mathbf S$, three states with $F=1$ lie at $+\mathcal A/4$ and one with $F=0$ lies at $-3\mathcal A/4$, relative to the unsplit level. The splitting is $h\nu=\mathcal A$:

$$
h\nu = \frac43\, \mu_0\, g_e\, \mu_B\, \mu_p\, |\psi(0)|^2 ,
\qquad |\psi(0)|^2 = \frac{X}{\pi a_0^3} ,
\qquad X = \left( 1+\frac mM \right)^{-3} .
$$

Here $a_0$ is the Bohr radius for an infinitely heavy nucleus, and $X$ accounts for the proton's finite mass. Terms quadratic in the proton moment and finer effects of the proton's motion are omitted.

The next question is whether this formula can be written so that the size of the effect is visible.

**A.** Take $g_e=2$ and call the result $\nu_F$, the Fermi value. With the fine-structure constant $\alpha$, defined by $e^2=4\pi\varepsilon_0\alpha\hbar c$, and with $\mu_0\varepsilon_0=1/c^2$,

$$
\mu_0 e^2 = \frac{4\pi\alpha\hbar}{c} ,
\qquad
\mu_0\mu_B^2 = \frac{\mu_0 e^2\hbar^2}{4m^2} = \frac{\pi\alpha\hbar^3}{m^2c} .
$$

The Bohr radius is $a_0=\hbar/(\alpha mc)$, so

$$
\frac{\mu_0\mu_B^2}{\pi a_0^3}
= \frac{\alpha\hbar^3}{m^2c}\,\frac{\alpha^3m^3c^3}{\hbar^3}
= \alpha^4mc^2 .
$$

Writing $\mu_B\mu_p$ as $\mu_B^2(\mu_p/\mu_B)$ gives $h\nu_F=\tfrac83\alpha^4mc^2(\mu_p/\mu_B)X$. The infinite-mass binding energy is $\hbar^2/2ma_0^2=\tfrac12\alpha^2mc^2$, which is $hcR_\infty$ by definition of the Rydberg constant. Replacing $\alpha^4mc^2$ by $2\alpha^2hcR_\infty$ yields

$$
\nu_F = \frac{16}{3}\, \alpha^2\, cR_\infty\, \frac{\mu_p}{\mu_B}\, X .
$$

Two small factors reduce the atomic frequency $cR_\infty$: $\alpha^2$, because the interaction is magnetic, and $\mu_p/\mu_B$, because the proton's moment is small.

**Q.** Put in the numbers, one factor at a time.

**A.** The inputs are $\alpha=7.297352564\times10^{-3}$, $cR_\infty=3.289842\times10^9$ MHz, $\mu_p/\mu_B=1.5210322\times10^{-3}$ and $m/M=5.44617\times10^{-4}$. First,

$$
\frac{16}{3}\,\alpha^2 = 2.840072\times10^{-4} ,
$$

and multiplication by $cR_\infty$ gives $9.34339\times10^5$ MHz. The moment ratio brings this to 1421.160 MHz, the value for an infinitely heavy proton. The mass factor is $X=0.998368$, so

$$
\nu_F = 1421.160\times0.998368\ \text{MHz} = 1418.840\ \text{MHz} .
$$

The last digits here are those of the unrounded factors. The proton's finite mass has lowered the splitting by 2.319 MHz. The mass factor was also obtained by solving the radial equation in a basis whose exponent was not that of the true wave function. The two values agree to the eight decimals printed.

**Q.** How strong is the proton's field, in ordinary terms?

**A.** The density at the proton is $2.1446\times10^{30}\ \text{m}^{-3}$, and the effective field $\tfrac23\mu_0\mu_p|\psi(0)|^2$ is 25.34 mT. Comparing it with $\mathcal A$ shows that, for $g_e=2$, $h\nu_F=4\mu_BB_{\rm eff}$. An electron spin flipping in a fixed external field of this size would need half as much, $2\mu_BB_{\rm eff}$. Between $|\uparrow\uparrow\rangle$ or $|\downarrow\downarrow\rangle$ and the $F=0$ state, $I_zS_z$ supplies this half, and the other half comes from the exchange of the two spins, which a fixed field cannot describe. Between the symmetric and antisymmetric combinations of opposed spins the whole splitting comes from exchange.

**Q.** This agrees with the observed line, about 1.4 GHz. But you set $g_e=2$ by hand. What does that leave out?

**A.** It leaves out the largest of the corrections to $\nu_F$ evaluated here, though one smaller than the mass shift already contained in $\nu_F$. The electron's coupling to its own radiation field makes the g factor slightly larger than 2:

$$
g_e = 2(1+a_e) , \qquad a_e = 0.00115965 .
$$

I take this anomaly $a_e$ from the tables of constants and do not derive it here. The splitting is proportional to $g_e$, so

$$
\nu = (1+a_e)\,\nu_F = 1418.840\ \text{MHz}+1.645\ \text{MHz}
= 1420.485\ \text{MHz} .
$$

Quantum electrodynamics gives $\alpha/2\pi=0.00116141$ as the leading term of the anomaly, also quoted here without derivation. Using it alone gives 1420.488 MHz, so the later terms hardly matter at this level.

**Q.** You give the result to three decimals. May I take them as the accuracy of your theory?

**A.** No. The decimals only keep track of the arithmetic. The accuracy of the model depends on the size of the terms it omits. One can be worked out here: the relativistic motion of the electron. I shall use the Dirac equation with a fixed proton, which also tests the contact term by another route.

**Q.** Go slowly. What does the Dirac electron look like in the 1s state?

**A.** It has two two-component parts, $\varphi$ and $\chi$. With $\boldsymbol\sigma$ the Pauli matrices, $V=-\alpha\hbar c/r$ the Coulomb energy and $E$ the total energy including $mc^2$, they obey

$$
(E-V-mc^2)\,\varphi = c\,\boldsymbol\sigma\cdot\mathbf p\,\chi ,
\qquad
(E-V+mc^2)\,\chi = c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi .
$$

For the ground state take $\varphi=g(r)\,s$ and $\chi=if(r)\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,s$, where $s$ is a constant normalized spinor. Using $\mathbf p=-i\hbar\nabla$, and noting that a radial vector field has no curl,

$$
\boldsymbol\sigma\cdot\mathbf p\,\varphi = -i\hbar g'\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,s ,
\qquad
\boldsymbol\sigma\cdot\mathbf p\,\chi = \hbar\left( f'+\frac{2f}{r} \right)s .
$$

The radial equations are therefore

$$
(E-V-mc^2)\,g = \hbar c\left( f'+\frac{2f}{r} \right) ,
\qquad
(E-V+mc^2)\,f = -\hbar c\,g' .
$$

Try $g=r^{\gamma-1}e^{-\lambda r}$ and $f=\eta g$. The terms in $1/r$ require

$$
\alpha = \eta(1+\gamma) , \qquad \alpha\eta = 1-\gamma .
$$

Eliminating $\eta$ gives $\alpha^2=1-\gamma^2$, so $\gamma=\sqrt{1-\alpha^2}$, and dividing gives $\eta^2=(1-\gamma)/(1+\gamma)$. The remaining terms are $E-mc^2=-\hbar c\lambda\eta$ and $E+mc^2=\hbar c\lambda/\eta$. Their difference is

$$
2mc^2 = \hbar c\lambda\,\frac{1+\eta^2}{\eta} = \frac{2\hbar c\lambda}{\alpha} ,
$$

because $1+\eta^2=2/(1+\gamma)$ and $\eta=\alpha/(1+\gamma)$. Thus $\lambda=\alpha mc/\hbar=1/a_0$.

**Q.** And the magnetic interaction? I see no spin moment in these equations.

**A.** None is put in by hand. Replacing $\mathbf p$ by $\mathbf p+e\mathbf A$ adds the energy

$$
W = ec\int\left( \varphi^\dagger\boldsymbol\sigma\cdot\mathbf A\,\chi
+\chi^\dagger\boldsymbol\sigma\cdot\mathbf A\,\varphi \right)d^3r ,
$$

for a normalized state. The two terms combine into a commutator:

$$
i\,gf\,s^\dagger\,[\boldsymbol\sigma\cdot\mathbf A,\boldsymbol\sigma\cdot\hat{\mathbf r}]\,s
= -2gf\,s^\dagger\boldsymbol\sigma\cdot(\mathbf A\times\hat{\mathbf r})\,s .
$$

For a point dipole $\mathbf A=(\mu_0/4\pi)\,\boldsymbol\mu\times\hat{\mathbf r}/r^2$, and $(\boldsymbol\mu\times\hat{\mathbf r})\times\hat{\mathbf r}=\hat{\mathbf r}(\boldsymbol\mu\cdot\hat{\mathbf r})-\boldsymbol\mu$. The average over directions of this vector is $-\tfrac23\boldsymbol\mu$. With the factor $-2$ this makes $\tfrac43$, and

$$
W = \frac43\,\frac{\mu_0}{4\pi}\,ec\,J\,\langle\boldsymbol\sigma\rangle\cdot\boldsymbol\mu ,
\qquad
J = \frac{\int_0^\infty gf\,dr}{\int_0^\infty(g^2+f^2)\,r^2dr} .
$$

The factor $r^2$ in the volume element has cancelled the $1/r^2$ of the potential, so the integral converges without smearing.

**Q.** Evaluate $J$ and show that the old result comes back.

**A.** Both integrals are gamma functions, $\int_0^\infty r^ne^{-2r/a_0}dr=\Gamma(n+1)(a_0/2)^{n+1}$. Since $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$ and $\eta/(1+\eta^2)=\alpha/2$,

$$
J = \frac{\eta}{1+\eta^2}\,\frac{4}{a_0^2}\,\frac{1}{2\gamma(2\gamma-1)}
= \frac{\alpha}{a_0^2}\,D ,
\qquad D = \frac{1}{\gamma(2\gamma-1)} .
$$

Hence $W=\mu_0ec\alpha D\,\langle\boldsymbol\sigma\rangle\cdot\boldsymbol\mu/(3\pi a_0^2)$. The contact energy for a fixed proton and $g_e=2$ has $\boldsymbol\mu_e=-\mu_B\boldsymbol\sigma$, and is

$$
\frac23\,\frac{\mu_0\mu_B}{\pi a_0^3}\,\langle\boldsymbol\sigma\rangle\cdot\boldsymbol\mu
= \frac{\mu_0e\hbar}{3\pi ma_0^3}\,\langle\boldsymbol\sigma\rangle\cdot\boldsymbol\mu .
$$

Because $\hbar/(ma_0)=\alpha c$, the two differ by the factor $D$ alone. For small $\alpha$, $\gamma\approx1-\alpha^2/2$ and $2\gamma-1\approx1-\alpha^2$, so $D\approx1+\tfrac32\alpha^2$. The Dirac equation has supplied $g_e=2$ and the contact coefficient, with a small relativistic increase.

**Q.** I am uneasy. The integral of $gf$ collects contributions out to about a Bohr radius. Earlier you said that everything came from inside the proton.

**A.** The two statements divide the same energy differently. At low speed the second radial equation gives $f\approx-\hbar g'/(2mc)$, and then

$$
\int_0^\infty gf\,dr \approx -\frac{\hbar}{4mc}\int_0^\infty\frac{d(g^2)}{dr}\,dr
= \frac{\hbar}{4mc}\,g(0)^2 .
$$

The integrand is a total derivative, so the value is fixed by the density at the origin. Here $g$ is the nonrelativistic function, with $\gamma\to1$. The Dirac $g$ diverges weakly at the origin, and the low-speed relation for $f$ fails at distances of order $\alpha^2a_0$ and below, so this step holds to leading order in $\alpha^2$ only. The Dirac form describes the electron's current in the proton's vector potential. The earlier form describes the electron's moment in the proton's magnetic field. An integration by parts links them, and the total is what can be observed.

**Q.** How large is the relativistic increase in hydrogen?

**A.** The four-component integral, done numerically, gives $D=1.000079883$, as does the closed formula. Applied to the Fermi value, this is a shift of

$$
1418.840\ \text{MHz}\times7.988\times10^{-5} = 0.113\ \text{MHz} .
$$

Adding it gives about 1420.6 MHz, so this one omitted term already changes the first decimal.

**Q.** Are there other omitted terms, and do they all push the value up?

**A.** There are others, and they do not all have the same sign.

One negative term comes from the proton's size. Near the origin the density falls as $1-2r/a_0$, so spreading the proton's moment lowers the contact field by the fraction $2\langle r\rangle/a_0$, to first order in its mean radius $\langle r\rangle$. For each femtometre of mean radius the shift is

$$
-1418.840\ \text{MHz}\times\frac{2\times10^{-15}\ \text{m}}{5.292\times10^{-11}\ \text{m}}
= -0.054\ \text{MHz} .
$$

An exponential profile with a root-mean-square radius of 0.81 fm has a mean radius of 0.70 fm, which gives $-0.038$ MHz, about a third of the Dirac shift. This assumes a point charge. The spread of the proton's charge rounds off the density near the origin and acts at the same order: with the same profile for charge and moment the effective radius is about 1.0 fm and the shift about $-0.055$ MHz, roughly half of the Dirac shift. The proton's internal response, further recoil effects, and radiative corrections that depend on the electron's binding are also left out. I have not calculated them, so the Dirac and size terms do not fix the total correction.

**Q.** What, then, would you quote?

**A.** For this model, with the tabulated anomaly, I would quote

$$
\nu \approx 1420\ \text{MHz} ,
$$

which corresponds to a wavelength of 21.1 cm and an energy of 5.87 µeV. The three $F=1$ states lie 355 MHz above the unsplit level, and the $F=0$ state lies 1065 MHz below it. The unrounded result of the model is 1420.485 MHz. The Dirac term alone is $8\times10^{-5}$ of the splitting, so the fifth significant figure is already beyond what this model can guarantee.

## Table of computed values

```
INPUTS
fine-structure constant alpha = 7.297352564e-03
Bohr radius a0 = 5.29177211e-11 m
Bohr magneton = 9.27401007e-24 J/T
proton magnetic moment = 1.41060680e-26 J/T
moment ratio mu_p/mu_B = 1.52103220e-03
mass ratio m/M = 5.44617021e-04
Rydberg frequency c R_inf = 3.289842e+09 MHz
electron anomaly a_e = 0.00115965
leading anomaly alpha/(2 pi) = 0.00116141
rounded observed frequency = 1420.4 MHz
TESTS
smeared/contact field, mean radius 0.0030 a0 = 0.9940239
smeared/contact field, mean radius 0.0015 a0 = 0.9970060
extrapolated to a point moment = 0.999988
eigenvalues of I.S = -0.75 0.25 0.25 0.25
mass factor (1+m/M)^-3 = 0.99836793
mass factor from radial equation = 0.99836793
Dirac angular average = 1.333333
Dirac/contact splitting, numerical = 1.000079883
1/(gamma(2 gamma-1)) = 1.000079883
HYDROGEN 1s
density at proton = 2.144556e+30 m^-3
effective field = 25.3432 mT
infinite-mass splitting, g=2 = 1421.160 MHz
reduced-mass shift = -2.319 MHz
Fermi splitting, g=2 = 1418.840 MHz
same from compact formula = 1418.840 MHz
anomaly shift = 1.645 MHz
splitting with tabulated anomaly = 1420.485 MHz
splitting with alpha/(2 pi) = 1420.488 MHz
upper level shift (F=1) = 355.121 MHz
lower level shift (F=0) = -1065.364 MHz
wavelength = 21.105 cm
energy = 5.8747 micro-eV
difference from rounded observed value = 0.085 MHz
omitted Dirac shift = 0.113 MHz
shift per fm of mean magnetic radius = -0.054 MHz
```
